Wall loss in the conductance model of aspect-ratio dependent etching

[1] At "R/R₀ = W/(W + S − WS)": what the letters mean

R is the etch rate on the floor of a hole, and R₀ is the rate on an open surface of the same material under the same incident flux. The hole is round, with depth L, diameter d and aspect ratio a = L/d. The premises are these:

– Atoms fly from surface to surface without meeting each other. They enter evenly over the mouth, with a cosine distribution of directions, and an atom that leaves through the mouth does not come back.
– Each hit on the floor, or on the open surface, reacts with probability S, where 0 < S ≤ 1. The rate is proportional to the number of reacting atoms per area and time, with the same factor in both places.
– Atoms that do not react leave the floor evenly over its area, again with a cosine distribution.
– The wall sends atoms off from the point of impact with a cosine distribution.
– The wall is inert: every atom that hits it leaves it again.

W is the probability that an atom entering one end of the tube, with both ends open and the wall inert, leaves by the other end. The last premise is the one examined here. Let s be the probability that a wall hit removes the atom, by reaction or by recombination. The formula above belongs to s = 0.

[2] At "F = W + (1 − S)(1 − W)F": inertness is used twice

Let F be the flux onto the floor divided by the flux into the mouth. Floor and mouth have equal areas. The reacting flux is SF in the hole and S on the open surface, so R/R₀ = F.

A share W of the entering atoms reaches the floor for the first time. Of the atoms that hit the floor, a share 1 − S leaves it again. By the symmetry of the tube they reach the mouth with probability W, and the others return to the floor. This gives the balance in the heading, and its solution is F = W/(W + S − WS).

The first use of inertness is in the value of W. The second is in the number 1 − W: an atom which leaves the floor and does not reach the mouth must come back to the floor. With a lossy wall it has a third fate.

[3] At "for reactive walls, use a smaller W": this repairs one use of the two

Let W_s be the probability of passing from one end to the other with wall loss, and B_s the probability that an atom leaving the floor returns to it. Then

F_s = W_s + (1 − S) B_s F_s,
F_s = W_s / [1 − (1 − S) B_s].

At s = 0 the return probability is B₀ = 1 − W, and the old formula follows. At s > 0 the sum W_s + B_s is less than 1. Putting W_s into the old formula sets the return probability to 1 − W_s, so that atoms lost on the wall are counted as atoms that came back. Both W_s and B_s are needed to first order in s.

[4] At "the wall exchange kernel": where it comes from

Measure lengths along the axis in units of d. Take two wall points separated by x along the axis and by the angle φ around it. Their squared distance is x² + sin²(φ/2), and the cosine of the angle between the line of flight and either wall normal is sin²(φ/2) divided by the distance. The cosine law, integrated around the ring, gives the probability K(x)dx that an atom leaving the wall next hits the ring of width dx at distance x:

K(x) = (1/2π) ∫₀^{2π} sin⁴(φ/2) / [x² + sin²(φ/2)]² dφ
= 1 − x(x² + 3/2)/(x² + 1)^{3/2}, for x ≥ 0.

An atom that flies through an open end at distance x would, in an endless tube, hit the wall beyond that end. The probability of going straight from the wall to the end is therefore the integral of K from x to infinity:

f(x) = (x² + 1/2)/√(x² + 1) − x.

The wall area per unit length is 4 times the area of an end. By reciprocity an atom entering an end hits the ring at x directly with probability 4f(x)dx. The same argument about the endless tube gives the probability of a straight flight from end to end:

G(x) = ∫ₓ^∞ 4f(y) dy = [√(x² + 1) − x]².

[5] At "the wall flux falls from mouth to exit": its mean is 1/2

Keep both ends open and s = 0. Let h(x) be the flux onto the wall at depth x, divided by the flux entering at x = 0. It obeys

h(x) = f(x) + ∫₀^a K(|x − y|) h(y) dy.

If equal fluxes enter at both ends, the wall flux is 1 everywhere, since f(x) + f(a − x) + ∫₀^a K(|x − y|) dy = 1. By superposition

h(x) + h(a − x) = 1.

The mean of h over the depth is thus 1/2. An entering atom makes 4h(x)dx hits, on average, on the ring at x. The mean number of wall hits, taken over all entering atoms together, is 4a · 1/2 = 2a. At a = 10 this is 20 hits, each of them an occasion for loss.

[6] At "by reciprocity": h is also an escape probability

Let e(x) be the probability that an atom leaving the inert wall at x finally goes out at x = 0. It does so directly with probability f(x), or it first hits the wall at some y and then escapes from there. Hence

e(x) = f(x) + ∫₀^a K(|x − y|) e(y) dy.

This is the equation for h. Its solution is unique, because f is positive and continuous on the tube and the integral of K over the tube therefore stays below a bound smaller than 1. So e = h, and the probability of leaving at the far end is g(x) = 1 − h(x).

[7] At "expand in the wall loss": mark the atoms instead

Let a wall hit put a mark on the atom with probability s, and let marked atoms travel on as if the wall were inert. The unmarked atoms then behave as the atoms in the lossy tube do, and all atoms together behave as in the inert tube.

Let h_s(x) be the wall flux of unmarked atoms. Per entering atom, 4s h_s(x)dx atoms receive their mark on the ring at x, and each of these goes on to the far end with probability g(x). Therefore

W_s = W − 4s ∫₀^a h_s(x) g(x) dx.

This holds for any s from 0 to 1. The difference h − h_s is itself of order s, so the first-order result has h in place of h_s. With

J = (1/a) ∫₀^a h(1 − h) dx

it reads W_s = W − 4asJ.

For atoms that start from the floor, the wall flux is g and the probability of ending at the floor is g too. The mean of g² is the mean of g less the mean of g(1 − g), that is 1/2 − J. Hence, to first order,

B_s = 1 − W − 4as(1/2 − J).

[8] At "the correction is small for small s": the coefficient of s

Write D = W + S − WS, which is the denominator of F_s at s = 0. The relative change of F_s = W_s/[1 − (1 − S)B_s] is, to first order,

−4as [ J/W + (1 − S)(1/2 − J)/D ].

The two terms in J combine, because 1/W − (1 − S)/D = S/(WD). The result is

R/R₀ = [W/D] (1 − Cs),
C = (4a/D) [ (1 − S)/2 + SJ/W ].

The second term in the bracket is what one finds by putting W_s into the old formula. The first term, which contributes 2a(1 − S)/D to C, is missed by that substitution. It contains the mean number 2a of wall hits that follow a departure from the floor.

[9] At "S is poorly known": C has bounds that do not contain S

As a function of S, C is a ratio of two linear functions, and its denominator W + S(1 − W) is positive. Such a ratio is monotonic, so C lies between its values at the two ends of the range of S:

S → 0: C → 2a/W,
S = 1: C = 4aJ/W.

Since h(1 − h) cannot exceed 1/4, J is at most 1/4 and the first value is the larger one. A less reactive floor makes the relative etch rate more sensitive to wall loss. The limit S → 0 is taken here in the first-order coefficient, after the expansion in s.

[10] At "W from the tube geometry": computing W and J

Divide the wall into N rings of width δ = a/N, and let each ring send its atoms off evenly over its own area. The exchange probabilities then follow from G alone:

from a ring to another ring, n places away: [G((n + 1)δ) − 2G(nδ) + G((n − 1)δ)]/(4δ),
from a ring to itself: 1 − [1 − G(δ)]/(2δ),
from a ring to an end, with n rings between: [G(nδ) − G((n + 1)δ)]/(4δ).

The probabilities for each ring add up to 1, and the exchange is symmetric, so the relations of notes 5 to 8 hold on the grid as well, with sums for integrals. The equation for h becomes a linear system.

A result X is computed with 40 and with 80 rings, and the two are combined as (4X_fine − X_coarse)/3. This removes an error term proportional to δ². The same combination of 20 and 40 rings changes W and C by less than a relative 0.01.

[11] At "F atoms etching silicon": the size at aspect ratio 10

Take F atoms etching the silicon floor of a hole with a = 10. Let the floor reaction probability be an assumed S = 0.1, and the loss probability per wall hit an assumed s = 0.001. The numbers below are therefore those of a model. The ring calculation gives

W = 0.109,
J = 0.184,
W/D = 0.551.

With inert walls the floor is thus etched at 55.1 % of the open-surface rate. The coefficient of the wall loss is

C = 125,

of which 90.7 comes from the failed return to the floor and 34.0 from the change that W_s makes in the old formula. The missed part is more than twice the part that the substitution of W_s retains.

At s = 0.001 the first correction lowers the floor rate by 12.5 %, which takes R/R₀ from 0.551 to 0.482. A wall that removes one atom in a thousand hits thus removes more than a tenth of the floor rate. The first-order fall reaches one tenth at s = 8.02 × 10⁻⁴.

The assumed S can be replaced by the bounds of note 9. At this aspect ratio C lies between 67.4 and 183 for every S between 0 and 1.

[12] At "higher orders": the sign of what is left out

The marking argument also works for the whole hole with its reacting floor. Let H_s be the wall flux of unmarked atoms in that hole, relative to the flux into the mouth, and H₀ its value for inert walls. By the argument of note 6, an atom leaving the inert wall at x escapes through the mouth with probability H₀(x). Otherwise it reacts on the floor. Counting the marked atoms that would have reacted there gives

F_s = F₀ − (4s/S) ∫₀^a H_s (1 − H₀) dx.

The first-order result has H₀ in place of H_s. Unmarked atoms cannot outnumber all atoms, so H_s ≤ H₀, and the first-order result overstates the loss. The factor 1 − Cs is a lower bound on F_s/F₀.

[13] At "inert, or nearly so": first order against the full solution

The ring system can be solved at any s, with W_s and B_s inserted in the formula of note 3. For a = 10 and S = 0.1, with further assumed values of s, the floor rate relative to its value with inert walls is:

s = 0.0001: first order 0.988, full solution 0.988
s = 0.001: first order 0.875, full solution 0.887
s = 0.01: first order −0.247, full solution 0.390
s = 0.1: first order −11.5, full solution 0.023

At s = 0.01 the first-order factor is already negative, and the full solution has to replace it. The last line is a wall as reactive as the floor, with the shape of the hole held fixed. The test for an inert wall is therefore whether Cs is small compared with 1. That s is small compared with S does not suffice: at s = 0.01 the wall loss per hit is a tenth of S, and the floor has lost more than a third of its inert-wall rate.